# Logarithmic midpoint of conductance in a partly switched tunnel junction: a program that tests the result

```python
"""
Result under test: a tunnel junction whose on and off domains conduct in
parallel, G(s) = (1-s)*G_off + s*G_on, reaches the midpoint of log G at the
switched area fraction s = 1/(1+sqrt(r)), r = G_on/G_off; r = 100 gives 1/11.
Symbols: s = on-area fraction, phi = barrier height above the Fermi level (eV),
d = barrier thickness (nm), ef = Fermi energy above the electrode band bottom
(eV), mass = tunnelling mass in the barrier / electron mass.
Wave numbers are in 1/nm and conductance densities in S/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.stats import norm

RATIO = 100.0
d0, phi_off, mass, ef0 = 2.5, 2.0, 0.4, 5.0
side, grain, v_read = 300.0, 10.0, 0.1
sigma_d, r_series, temp = 0.1, 1.0e4, 358.15
e_coercive, e_breakdown = 1.5, 5.0          # rough typical fields, MV/cm
c2 = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)
g_quantum = 2 * const.e**2 / const.h
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def density(phi, d=d0, ef=ef0):
    """Conductance per area of a uniform rectangular barrier."""
    phi, d, ef = (np.asarray(a, float)[..., None] for a in (phi, d, ef))
    kf = np.sqrt(c2 * ef)
    kp = kf * nodes
    kz = np.sqrt(kf**2 - kp**2)
    kappa = np.sqrt(c2 * mass * phi + kp**2)
    q = kappa / mass
    trans = 1 / (1 + ((kz**2 + q**2) / (2 * kz * q) * np.sinh(kappa * d))**2)
    return g_quantum * np.sum(weights * kf * kp * trans, axis=-1) / (2 * np.pi)


def striped_density(phi_on, frac, period, kmax=10.0):
    """Wave solution for a barrier with periodic on stripes, sharp walls."""
    nmax = int(kmax * period / (2 * np.pi))
    n = np.arange(-nmax, nmax + 1)
    kx = 2 * np.pi * n / period
    diff = n[:, None] - n[None, :]
    pot = (phi_on - phi_off) * frac * np.sinc(diff * frac)
    pot = pot + phi_off * np.eye(len(n))
    lam, u = np.linalg.eigh(c2 * mass * pot + np.diag(kx**2))
    step, total = 0.5, 0.0
    for j in range(9):
        ky = j * step
        kappa = np.sqrt(lam + ky**2)
        a = (u * (kappa / np.tanh(kappa * d0))) @ u.T / mass
        b = (u * (kappa / np.sinh(kappa * d0))) @ u.T / mass
        kz = np.sqrt(c2 * ef0 - kx**2 - ky**2 + 0j)
        m = a - 1j * np.diag(kz)
        mb = np.linalg.solve(m, b)
        left = np.linalg.solve(m - b @ mb, -2j * np.diag(kz))
        t = mb @ left
        op = kz.real > 1e-9
        k = kz.real[op]
        tr = np.sum(np.abs(t[np.ix_(op, op)])**2 * k[:, None] / k[None, :])
        total += tr * (1 if j == 0 else 2)
    return g_quantum * total * step / (2 * np.pi * period)


def log_midpoint(g_lo, g_hi, measured=lambda g: g):
    """Root search for the area fraction at the midpoint of log conductance."""
    def logg(s):
        return np.log(measured((1 - s) * g_lo + s * g_hi))
    target = (logg(0.0) + logg(1.0)) / 2
    return brentq(lambda s: logg(s) - target, 0, 1, xtol=1e-14)


# Root search against the closed form, for weak and strong ratios
for r in (2.0, 10.0, 100.0, 1e4):
    assert abs(log_midpoint(1.0, r) - 1 / (1 + np.sqrt(r))) < 1e-10
s_mid = log_midpoint(1.0, RATIO)
assert abs(s_mid - 1 / 11) < 1e-10

# Switch equal cells one at a time until the geometric mean is reached
cells = np.ones(1100)
count = 0
while cells.sum() / cells.size < np.sqrt(RATIO) - 1e-9:
    cells[count] = RATIO
    count += 1
assert count == 100

# On barrier that gives the stated ratio
phi_on = brentq(lambda p: density(p) / density(phi_off) - RATIO, 0.7, 2.0)
g_on_a, g_off_a = float(density(phi_on)), float(density(phi_off))
area = side**2
g_on, g_off = g_on_a * area, g_off_a * area
g_mid = np.sqrt(g_on * g_off)

# The wave solver must reproduce both uniform barriers
assert abs(striped_density(phi_on, 1.0, 22.0) / g_on_a - 1) < 2e-3
assert abs(striped_density(phi_on, 0.0, 22.0) / g_off_a - 1) < 2e-3

# Parallel conduction as the wide-domain limit of the wave solution
widths = (4.0, 8.0)
wave = [striped_density(phi_on, 1 / 11, 11 * w) for w in widths]
mid_a = np.sqrt(g_on_a * g_off_a)
loss = [1 - g / mid_a for g in wave]
wide_limit = (2 * wave[1] - wave[0]) / mid_a
assert loss[0] > loss[1] > 0
assert 1.8 < loss[0] / loss[1] < 2.2
assert abs(wide_limit - 1) < 0.02
wall = (mid_a - wave[1]) * 11 * widths[1] / (2 * (g_on_a - g_off_a))
s_wall = s_mid / (1 - 4 * wall / grain)

# Grains of unequal thickness, switched on in different orders from fully off
n_grain = int(round((side / grain)**2))
thick = d0 + sigma_d * norm.ppf((np.arange(n_grain) + 0.5) / n_grain)
on_g, off_g = density(phi_on, thick), density(phi_off, thick)


def crossing(order):
    g = off_g.sum() + np.r_[0.0, np.cumsum((on_g - off_g)[order])]
    lg = np.log(g)
    return np.interp((lg[0] + lg[-1]) / 2, lg, np.arange(n_grain + 1)) / n_grain


rng = np.random.default_rng(7)
rand = np.array([crossing(rng.permutation(n_grain)) for _ in range(2000)])
r_spread = on_g.sum() / off_g.sum()
s_thin = crossing(np.arange(n_grain))
s_thick = crossing(np.arange(n_grain)[::-1])
assert abs(rand.mean() - 1 / (1 + np.sqrt(r_spread))) < 0.003
assert s_thin < rand.mean() < s_thick

# Leakage in parallel, resistance in series
s_leak = log_midpoint(g_off, g_on, lambda g: g + g_off)
s_series = log_midpoint(g_off, g_on, lambda g: g / (1 + r_series * g))
assert s_leak > s_mid > s_series

# Finite bias in the mean-barrier picture, and thermal averaging
bx = v_read * (nodes - 0.5)
r_bias = np.sum(weights * density(phi_on + bx)) / np.sum(
    weights * density(phi_off + bx))
s_bias = log_midpoint(1.0, r_bias)
kt = const.k * temp / const.e
eps = np.linspace(-20 * kt, 20 * kt, 801)
assert eps[-1] < phi_on
fw = (eps[1] - eps[0]) / (4 * kt * np.cosh(eps / (2 * kt))**2)
assert abs(fw.sum() - 1) < 1e-6
hot_on = np.sum(fw * density(phi_on - eps, d0, ef0 + eps))
hot_off = np.sum(fw * density(phi_off - eps, d0, ef0 + eps))
r_hot = hot_on / hot_off
s_hot = log_midpoint(1.0, r_hot)
richardson = (4 * np.pi * const.m_e * mass * const.k**2 * const.e
              / const.h**3)
over = richardson * temp * const.e / const.k * np.exp(-phi_on / kt) * 1e-18
assert over / hot_on < 1e-3
e_read = v_read / d0 * 10
assert e_read < e_coercive < e_breakdown

g_half = (g_on + g_off) / 2
pos_half = np.log(g_half / g_off) / np.log(RATIO)
on_share = s_mid * g_on / g_mid
print(f"on/off ratio: {RATIO:.0f}")
print(f"on-area fraction at log midpoint: {s_mid:.6f} (1/11 = {1/11:.6f})")
print(f"cells switched at midpoint: {count} of {cells.size}")
print(f"share of current in on area at midpoint: {on_share:.4f}")
print(f"half area switched, G/G_off: {g_half/g_off:.2f}")
print(f"half area switched, position on log scale: {pos_half:.4f}")
print(f"barrier thickness: {d0:.1f} nm; tunnelling mass: {mass:.1f} m_e")
print(f"electrode Fermi energy: {ef0:.1f} eV")
print(f"off barrier: {phi_off:.2f} eV; on barrier: {phi_on:.3f} eV")
print(f"junction side: {side:.0f} nm; grain side: {grain:.0f} nm")
print(f"number of grains: {n_grain}; 1/11 of them: {n_grain/11:.1f}")
print(f"G_off: {g_off*1e9:.4f} nS")
print(f"G_on: {g_on*1e9:.3f} nS")
print(f"G at log midpoint: {g_mid*1e9:.4f} nS")
print(f"read voltage: {v_read:.2f} V")
print(f"linear-response midpoint current: {g_mid*v_read*1e9:.4f} nA")
for w, x in zip(widths, loss):
    print(f"wave solution, {w:.0f} nm on stripes, loss of G: {100*x:.2f} %")
print(f"wave solution, wide-domain limit of G/G_mid: {wide_limit:.4f}")
print(f"on-domain width lost per sharp wall: {wall:.3f} nm")
print(f"midpoint fraction, isolated grains, sharp-wall estimate: {s_wall:.4f}")
print(f"thickness spread (standard deviation): {sigma_d:.2f} nm")
print(f"on/off ratio with thickness spread: {r_spread:.1f}")
print(f"midpoint fraction, random order, mean: {rand.mean():.4f}")
print(f"midpoint fraction, random order, std deviation: {rand.std():.4f}")
print(f"midpoint fraction, thinnest grains switched on first: {s_thin:.4f}")
print(f"midpoint fraction, thickest grains switched on first: {s_thick:.4f}")
print(f"midpoint fraction, leakage equal to G_off: {s_leak:.4f}")
print(f"series resistance: {r_series/1e3:.0f} kOhm")
print(f"series resistance times G_on: {r_series*g_on:.2e}")
print(f"midpoint fraction, with series resistance: {s_series:.6f}")
print(f"finite read bias: ratio {r_bias:.2f}, midpoint fraction {s_bias:.5f}")
print(f"hot operation temperature: {temp:.2f} K")
print(f"hot operation: ratio {r_hot:.2f}, midpoint fraction {s_hot:.5f}")
print(f"over-barrier / tunnelling conductance, hot on state: {over/hot_on:.1e}")
print(f"read field: {e_read:.2f} MV/cm")
print(f"rough coercive field: {e_coercive:.1f} MV/cm")
print(f"rough breakdown field: {e_breakdown:.1f} MV/cm")
print("all tests passed")
```

Running it gives:

```
on/off ratio: 100
on-area fraction at log midpoint: 0.090909 (1/11 = 0.090909)
cells switched at midpoint: 100 of 1100
share of current in on area at midpoint: 0.9091
half area switched, G/G_off: 50.50
half area switched, position on log scale: 0.8516
barrier thickness: 2.5 nm; tunnelling mass: 0.4 m_e
electrode Fermi energy: 5.0 eV
off barrier: 2.00 eV; on barrier: 1.241 eV
junction side: 300 nm; grain side: 10 nm
number of grains: 900; 1/11 of them: 81.8
G_off: 0.4736 nS
G_on: 47.365 nS
G at log midpoint: 4.7365 nS
read voltage: 0.10 V
linear-response midpoint current: 0.4736 nA
wave solution, 4 nm on stripes, loss of G: 15.16 %
wave solution, 8 nm on stripes, loss of G: 7.58 %
wave solution, wide-domain limit of G/G_mid: 1.0000
on-domain width lost per sharp wall: 0.337 nm
midpoint fraction, isolated grains, sharp-wall estimate: 0.1051
thickness spread (standard deviation): 0.10 nm
on/off ratio with thickness spread: 84.8
midpoint fraction, random order, mean: 0.0985
midpoint fraction, random order, std deviation: 0.0087
midpoint fraction, thinnest grains switched on first: 0.0200
midpoint fraction, thickest grains switched on first: 0.2978
midpoint fraction, leakage equal to G_off: 0.1234
series resistance: 10 kOhm
series resistance times G_on: 4.74e-04
midpoint fraction, with series resistance: 0.090890
finite read bias: ratio 100.68, midpoint fraction 0.09063
hot operation temperature: 358.15 K
hot operation: ratio 102.60, midpoint fraction 0.08985
over-barrier / tunnelling conductance, hot on state: 1.2e-11
read field: 0.40 MV/cm
rough coercive field: 1.5 MV/cm
rough breakdown field: 5.0 MV/cm
all tests passed
```
